# Carbonyl force constants from T1u bands in an isoelectronic series: test program

```python
# Result under test: in an octahedral M(CO)6 the infrared-active T1u CO band
# at wavenumber nu gives k_eff = k - k_trans = mu*(2*pi*c*nu)**2, and for
# complex charges -1, 0, +1 the least-squares change per unit charge is
# S = mu*(2*pi*c)**2 * (nu_plus + nu_minus)/2 * (nu_plus - nu_minus).
# k: CO stretching constant; k_trans, k_cis: CO-CO interaction constants;
# k_mc: metal-carbon stretching constant; mu: reduced mass of CO.
# Wavenumbers are in cm^-1, force constants in N/m, masses in kg.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf

amu = sc.atomic_mass
m_c, m_o = 12.0 * amu, 15.9949 * amu
mu = m_c * m_o / (m_c + m_o)
two_pi_c = 2 * np.pi * sc.c * 100.0        # rad/s per cm^-1
A = mu * two_pi_c**2
hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
au_force = hartree / bohr**2

charges = np.array([-1, 0, 1])
names = ["[V(CO)6]-", "Cr(CO)6", "[Mn(CO)6]+"]
bands = np.array([1900.0, 2000.0, 2100.0])  # rough two-figure inputs
metal_masses = np.array([50.94, 52.00, 54.94]) * amu

axes = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                 [0, -1, 0], [0, 0, 1], [0, 0, -1]], float)
b_co, b_mc = np.zeros((6, 39)), np.zeros((6, 39))
for i, e in enumerate(axes):
    carbon, oxygen = 3 * (1 + i), 3 * (7 + i)
    b_co[i, oxygen:oxygen + 3] = e
    b_co[i, carbon:carbon + 3] = -e
    b_mc[i, carbon:carbon + 3] = e
    b_mc[i, 0:3] = -e
cosines = axes @ axes.T


def co_modes(k, k_trans, k_cis, k_mc, m_metal):
    """Six highest Cartesian modes: wavenumbers and squared dipoles."""
    f = k * np.eye(6) + k_trans * (cosines < -0.5)
    f = f + k_cis * (np.abs(cosines) < 0.5)
    hessian = b_co.T @ f @ b_co + k_mc * b_mc.T @ b_mc
    masses = np.repeat([m_metal] + [m_c] * 6 + [m_o] * 6, 3)
    w = 1 / np.sqrt(masses)
    values, vectors = np.linalg.eigh(hessian * np.outer(w, w))
    stretches = b_co @ (w[:, None] * vectors[:, -6:])
    dipole2 = np.sum((axes.T @ stretches)**2, axis=0)
    return np.sqrt(values[-6:]) / two_pi_c, dipole2


def t1u(k, k_trans, k_cis, k_mc, m_metal):
    nu, dipole2 = co_modes(k, k_trans, k_cis, k_mc, m_metal)
    bright = dipole2 > 1e-8 * dipole2.max()
    assert bright.sum() == 3 and np.ptp(nu[bright]) < 1e-5
    return nu[bright].mean()


# Symmetry pattern from the full Cartesian problem
nu_all, _ = co_modes(1700.0, 40.0, 20.0, 0.0, metal_masses[1])
expected = [1660.0] * 3 + [1700.0] * 2 + [1820.0]
assert np.allclose(A * nu_all**2, expected, rtol=1e-9)
assert abs(A * t1u(1700.0, 40.0, 20.0, 0.0, metal_masses[1])**2 - 1660) < 1e-5


def fit_k(nu, k_mc, m_metal):
    """Find k (no trans term) whose 13-atom T1u band lies at nu."""
    return brentq(lambda k: t1u(k, 0.0, 20.0, k_mc, m_metal) - nu,
                  900.0, 2600.0, xtol=1e-9)


# Conversion and slope against the inverse normal-mode problem
k_eff = A * bands**2
k_search = np.array([fit_k(n, 0.0, m) for n, m in zip(bands, metal_masses)])
assert np.allclose(k_eff, k_search, rtol=1e-8)
slope = A * (bands[2] + bands[0]) / 2 * (bands[2] - bands[0])
assert abs(np.polyfit(charges, k_search, 1)[0] - slope) < 1e-4

# Range of the slope when every band may be off by its rounding error
rounding = 50.0
corners = [np.polyfit(charges, A * (bands + np.array(s) * rounding)**2, 1)[0]
           for s in itertools.product([-1, 1], repeat=3)]
slope_low, slope_high = min(corners), max(corners)
assert 0 < slope_low < slope < slope_high

# Metal-carbon coupling: second-order formula against full diagonalization
a = m_o / (m_c + m_o)
k_mc = np.array([250.0, 200.0, 150.0])
k_trans = np.array([50.0, 40.0, 30.0])
for k0, kt, km, mm in zip([1450.0, 1600.0, 1750.0], k_trans, k_mc,
                          metal_masses):
    exact = A * t1u(k0, kt, 20.0, km, mm)**2
    second = km * mu * (1 / (m_c + m_o) + 2 / mm) / (k0 - kt)
    formula = k0 - kt + a**2 * km * (1 + second)
    assert abs(exact - formula) < 0.5      # third-order remainder
k_coupled = np.array([fit_k(n, km, mm)
                      for n, km, mm in zip(bands, k_mc, metal_masses)])
slope_coupled = np.polyfit(charges, k_coupled, 1)[0]
slope_trans = np.polyfit(charges, k_eff + k_trans, 1)[0]

# Anharmonicity: Morse oscillator solved on a grid, in atomic units
x_anh = 13.0
cm_to_hartree = sc.h * sc.c * 100 / hartree
mu_au = mu / sc.m_e
omega = (bands[1] + 2 * x_anh) * cm_to_hartree
depth = omega**2 / (4 * x_anh * cm_to_hartree)
alpha = np.sqrt(mu_au * omega**2 / (2 * depth))
grid = np.linspace(-0.6, 1.0, 161)
step = grid[1] - grid[0]
diff = np.arange(161)[:, None] - np.arange(161)[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * (-1.0)**np.abs(diff) / (2 * mu_au * step**2)
morse = depth * (1 - np.exp(-alpha * grid))**2
levels = np.linalg.eigvalsh(kinetic + np.diag(morse))
fundamental = (levels[1] - levels[0]) / cm_to_hartree
assert abs(fundamental - bands[1]) < 0.01
k_harmonic = A * (bands + 2 * x_anh)**2
slope_harmonic = np.polyfit(charges, k_harmonic, 1)[0]

medium = 10.0
shifted = bands + np.array([0.0, 0.0, medium])
medium_change = np.polyfit(charges, A * shifted**2, 1)[0] - slope


# Electronic signs: extra pi* electron, and a point charge beside carbon
charge_distance = 2.0                      # angstrom, from carbon


def co_curve(ion_charge, point_charge):
    """UHF/6-31G* bond length (angstrom) and curvature at the minimum."""
    lengths = np.linspace(1.04, 1.28, 7)
    to_bohr = 1e-10 / bohr
    site = np.array([0.0, 0.0, -charge_distance * to_bohr])
    energies, dm = [], None
    for r in lengths:
        mol = gto.M(atom=[["C", (0, 0, 0)], ["O", (0, 0, r * to_bohr)]],
                    unit="Bohr", basis="6-31g*", charge=ion_charge,
                    spin=abs(ion_charge), verbose=0)
        mf = scf.UHF(mol)
        mf.conv_tol = 1e-10
        mf.max_cycle = 100
        with mol.with_rinv_origin(site):
            field = -point_charge * mol.intor("int1e_rinv")
        core = scf.hf.get_hcore(mol) + field
        mf.get_hcore = lambda *args, h=core: h
        energy = mf.kernel(dm0=dm)
        assert mf.converged
        dm = mf.make_rdm1()
        distances = np.linalg.norm(mol.atom_coords() - site, axis=1)
        energy += point_charge * np.sum(mol.atom_charges() / distances)
        energies.append(energy)
    poly = np.poly1d(np.polyfit(lengths - 1.16,
                                np.array(energies) - energies[3], 5))
    best = minimize_scalar(poly, bounds=(-0.12, 0.12), method="bounded",
                           options={"xatol": 1e-8}).x
    assert abs(best) < 0.115
    return best + 1.16, poly.deriv(2)(best) * hartree / 1e-20


r_free, k_free = co_curve(0, 0.0)
r_anion, k_anion = co_curve(-1, 0.0)
r_plus, k_plus = co_curve(0, 0.5)
r_minus, k_minus = co_curve(0, -0.5)
assert k_anion < k_free and r_anion > r_free
assert k_minus < k_free < k_plus and r_plus < r_free < r_minus

print(f"mass of 12C: {m_c/amu:.4f} u; mass of 16O: {m_o/amu:.4f} u")
print(f"reduced mass of CO: {mu/amu:.4f} u = {mu:.5e} kg")
print(f"conversion factor A: {A:.5e} N/m per (cm^-1)^2")
for n, q, nu, k in zip(names, charges, bands, k_eff):
    print(f"{n}: charge {q:+d}, rough band {nu:.0f} cm^-1, k_eff {k:.1f} N/m")
print(f"k_eff step from -1 to 0: {k_eff[1]-k_eff[0]:.1f} N/m")
print(f"k_eff step from 0 to +1: {k_eff[2]-k_eff[1]:.1f} N/m")
print(f"slope S: {slope:.1f} N/m per unit charge")
print(f"slope S: {slope/au_force:.4f} hartree/bohr^2 per unit charge")
print(f"S relative to neutral k_eff: {100*slope/k_eff[1]:.1f} percent")
print(f"assumed rounding error of each band: {rounding:.0f} cm^-1")
print(f"range of S from rounding: {slope_low:.1f} to {slope_high:.1f} N/m")
print(f"carbon share a: {a:.4f}; a squared: {a*a:.4f}")
for n, km, kt, k in zip(names, k_mc, k_trans, k_coupled):
    print(f"{n}: assumed k_MC {km:.0f} N/m, assumed k_t {kt:.0f} N/m")
    print(f"  k - k_t after removing M-C coupling: {k:.1f} N/m")
print(f"S after removing M-C coupling: {slope_coupled:.1f} N/m")
print(f"S of k itself with assumed k_t, no M-C: {slope_trans:.1f} N/m")
print(f"rough anharmonicity x: {x_anh:.0f} cm^-1")
print(f"Morse harmonic wavenumber: {omega/cm_to_hartree:.1f} cm^-1")
print(f"Morse fundamental from grid: {fundamental:.3f} cm^-1")
print(f"neutral k_eff with harmonic wavenumber: {k_harmonic[1]:.1f} N/m")
print(f"S with harmonic wavenumbers: {slope_harmonic:.1f} N/m")
print(f"change of S, + band raised {medium:.0f} cm^-1: "
      f"{medium_change:.1f} N/m")
print(f"point charge distance from carbon: {charge_distance:.1f} angstrom")
for label, r, k in [("free CO", r_free, k_free), ("CO-", r_anion, k_anion),
                    ("CO with charge +0.5 e", r_plus, k_plus),
                    ("CO with charge -0.5 e", r_minus, k_minus)]:
    print(f"UHF/6-31G* {label}: r {r:.3f} angstrom, k {k:.0f} N/m")
print("tests ok")
```

Output:

```
mass of 12C: 12.0000 u; mass of 16O: 15.9949 u
reduced mass of CO: 6.8562 u = 1.13850e-26 kg
conversion factor A: 4.03956e-04 N/m per (cm^-1)^2
[V(CO)6]-: charge -1, rough band 1900 cm^-1, k_eff 1458.3 N/m
Cr(CO)6: charge +0, rough band 2000 cm^-1, k_eff 1615.8 N/m
[Mn(CO)6]+: charge +1, rough band 2100 cm^-1, k_eff 1781.4 N/m
k_eff step from -1 to 0: 157.5 N/m
k_eff step from 0 to +1: 165.6 N/m
slope S: 161.6 N/m per unit charge
slope S: 0.1038 hartree/bohr^2 per unit charge
S relative to neutral k_eff: 10.0 percent
assumed rounding error of each band: 50 cm^-1
range of S from rounding: 80.8 to 242.4 N/m
carbon share a: 0.5714; a squared: 0.3264
[V(CO)6]-: assumed k_MC 250 N/m, assumed k_t 50 N/m
  k - k_t after removing M-C coupling: 1368.8 N/m
Cr(CO)6: assumed k_MC 200 N/m, assumed k_t 40 N/m
  k - k_t after removing M-C coupling: 1546.1 N/m
[Mn(CO)6]+: assumed k_MC 150 N/m, assumed k_t 30 N/m
  k - k_t after removing M-C coupling: 1730.4 N/m
S after removing M-C coupling: 180.8 N/m
S of k itself with assumed k_t, no M-C: 151.6 N/m
rough anharmonicity x: 13 cm^-1
Morse harmonic wavenumber: 2026.0 cm^-1
Morse fundamental from grid: 2000.000 cm^-1
neutral k_eff with harmonic wavenumber: 1658.1 N/m
S with harmonic wavenumbers: 163.7 N/m
change of S, + band raised 10 cm^-1: 8.5 N/m
point charge distance from carbon: 2.0 angstrom
UHF/6-31G* free CO: r 1.114 angstrom, k 2410 N/m
UHF/6-31G* CO-: r 1.216 angstrom, k 1383 N/m
UHF/6-31G* CO with charge +0.5 e: r 1.106 angstrom, k 2535 N/m
UHF/6-31G* CO with charge -0.5 e: r 1.122 angstrom, k 2276 N/m
tests ok
```
